\section*{Why room-temperature oxide stress is not the growth stress}

\section*{Question}

I oxidize a thin alloy foil at high temperature, cool it, and measure a large in-plane compression in the oxide scale at room temperature. May I call this the growth stress? A colleague says that I must first subtract the elastic stress caused by the different thermal contractions of oxide and metal. When I do so, the remainder is tensile. Does that show that the oxide grew in tension? If not, what would I have to measure to find the growth stress?

\section*{Answer}

Neither conclusion follows. The measured stress contains three contributions, and your subtraction removes one of them. To see what remains, follow the strains from the end of the oxidation hold to room temperature.

\subsection*{What is being compared}

Take a flat foil of metal thickness $H$ with an oxide layer of thickness $h$ on each face. The symmetry prevents bending. Each layer is isotropic and uniformly stressed, the temperature is uniform, and the bond is intact. Tension is positive. The oxide stress is $\sigma$ in both in-plane directions, the metal stress is $\sigma_m$, and the stress normal to the faces is zero.

By growth stress $\sigma_g$ I mean the oxide stress at the oxidation temperature $T_{\rm ox}$ at the end of the hold. It is the net result of growth strain and of any creep during the hold. The residual stress $\sigma_R$ is the oxide stress after cooling to $T_R$.

For equal in-plane stresses, Hooke's law gives the in-plane elastic strain
\begin{equation}
\varepsilon_{\rm el}=\frac{\sigma-\nu\sigma}{E}=\frac{\sigma}{M},
\qquad M=\frac{E}{1-\nu}.
\end{equation}
Let the subscripts $o$ and $m$ denote oxide and metal. Measure thermal strains from $T_{\rm ox}$, so that both vanish there. Because the layers are bonded, their total in-plane strains are equal:
\begin{equation}
\varepsilon^{\rm th}_o+p_o+\frac{\sigma}{M_o}
=\varepsilon^{\rm th}_m+p_m+\frac{\sigma_m}{M_m}.
\label{eq:compat}
\end{equation}
Here $p_o$ contains oxide growth and creep strain, and $p_m$ contains metal creep strain. Define
\begin{equation}
e=p_o-p_m,\qquad
\Theta(T)=\int_{T_{\rm ox}}^{T}(\alpha_m-\alpha_o)\,dT' .
\end{equation}
No external force acts in the plane, so $2h\sigma+H\sigma_m=0$, or
\begin{equation}
\sigma_m=-r\sigma,\qquad r=2h/H.
\end{equation}
Moving the inelastic and thermal terms of (\ref{eq:compat}) to the right, and inserting $\sigma_m$, gives
\begin{align}
\frac{\sigma}{M_o}-\frac{\sigma_m}{M_m}&=\Theta-e,\\
\sigma\left(\frac1{M_o}+\frac r{M_m}\right)&=\Theta-e,\\
\sigma&=B(T)\,[\Theta(T)-e],\qquad
B=\left(\frac1{M_o}+\frac r{M_m}\right)^{-1}.
\label{eq:state}
\end{align}
The moduli are those at the current temperature, because Hooke's law connects the current stress with the current elastic strain. If the metal contracts more than the oxide, $\Theta$ is negative on cooling and the scale is driven into compression.

\subsection*{The three parts of the residual stress}

At $T_{\rm ox}$ we have $\Theta=0$. With $e_0$ the misfit at the end of the hold, (\ref{eq:state}) gives
\begin{equation}
\sigma_g=-B_{\rm ox}e_0,\qquad e_0=-\sigma_g/B_{\rm ox}.
\end{equation}
During cooling the misfit changes by $\Delta e$. At room temperature, writing $\Theta_R=\Theta(T_R)$,
\begin{align}
\sigma_R&=B_R(\Theta_R-e_0-\Delta e)\nonumber\\
&=\frac{B_R}{B_{\rm ox}}\sigma_g+B_R\Theta_R-B_R\Delta e .
\label{eq:balance}
\end{align}
The first term is the growth contribution. Its factor differs from one because both layers, chiefly the oxide, are stiffer when cold, so the same locked-in strain causes a larger stress. The second is the elastic thermal stress, and the third is relaxation during cooling.

Your colleague's procedure sets $\Delta e=0$. The remainder $\sigma_R-B_R\Theta_R$, divided by the positive factor $B_R/B_{\rm ox}$, which leaves its sign unchanged, is an apparent growth stress
\begin{equation}
\sigma_{\rm app}=\frac{B_{\rm ox}}{B_R}\left(\sigma_R-B_R\Theta_R\right)
=\sigma_g-B_{\rm ox}\Delta e ,
\label{eq:app}
\end{equation}
where the second equality follows by inserting (\ref{eq:balance}). This quantity has a physical meaning. If the cold foil is reheated too fast for further creep, $\Theta$ returns to zero while the misfit stays at $e_0+\Delta e$. The stress is then $-B_{\rm ox}(e_0+\Delta e)=\sigma_{\rm app}$. Fast reheating thus reveals the altered state left by cooling, not the state in which the oxide grew.

\subsection*{Which way relaxation moves the answer}

Let creep conserve volume and follow the von Mises flow rule. For stresses $(\sigma,\sigma,0)$ the mean is $2\sigma/3$, so the deviatoric stress is $(\sigma/3,\sigma/3,-2\sigma/3)$, and the equivalent stress is $|\sigma|$. The flow rule makes each strain rate $3/2$ times the equivalent rate times deviatoric stress over equivalent stress. The in-plane rate therefore has magnitude
\begin{equation}
\frac32\,\frac{|\sigma|/3}{|\sigma|}\,\dot\varepsilon_{\rm eq}
=\frac12\dot\varepsilon_{\rm eq}.
\end{equation}
In a uniaxial test the deviatoric component is $2\sigma/3$, so the same rule returns $\dot\varepsilon_{\rm eq}$ itself. Biaxial creep is half as fast in the plane as uniaxial creep at the same stress.

Suppose that the uniaxial rate is linear in stress for the oxide, $A_o\sigma/s_o$, and a power law for the metal, $A_m(|\sigma_m|/s_m)^n$. The coefficients $A_o$ and $A_m$ are the rates at the reference stresses $s_o$ and $s_m$; each varies as $\exp[-(Q/k)(1/T-1/T_{\rm ox})]$ with its own $Q$. Since $\sigma_m=-r\sigma$, subtracting the metal rate from the oxide rate turns the metal term positive:
\begin{equation}
\dot e=f(\sigma,T)=\frac12\left[
A_o\frac{\sigma}{s_o}
+A_m\frac{r^n|\sigma|^{n-1}\sigma}{s_m^n}\right].
\label{eq:creep}
\end{equation}
Compressed oxide shortens and stretched metal lengthens; both reduce the same mismatch. If the oxide remains compressive throughout cooling and creep is the only inelastic process, $f<0$ and $\Delta e<0$. Equation (\ref{eq:app}) then makes $\sigma_{\rm app}$ more tensile than $\sigma_g$. For compressive growth the sign comes out wrong when $-B_{\rm ox}\Delta e>|\sigma_g|$.

If the oxide contracts more than the metal, or if the stress changes sign on the way down, this direction of the error is no longer assured. The balance (\ref{eq:balance}) still holds, but $\Delta e$ must be followed along the path.

\subsection*{A foil with a known growth stress}

Take rough parameters in the regime of an alumina scale on an FeCrAl foil: $h=1\,\mu$m, $H=200\,\mu$m, hence $r=0.01$, and cooling from 1373 K to 300 K. I impose $\sigma_g=-0.200$ GPa, so that the inference can be judged against a known answer.

At room temperature $M_o=400/0.75=533$ GPa and $M_m=220/0.70=314$ GPa, so $B_R=524$ GPa. The hot moduli give $B_{\rm ox}=449$ GPa. The expansion coefficients vary linearly with temperature. Their difference is $5.00\times10^{-6}$/K at 300 K and $8.22\times10^{-6}$/K at 1373 K, with mean $6.61\times10^{-6}$/K. Therefore
\begin{equation}
\Theta_R=-6.61\times10^{-6}\times1073=-7.09\times10^{-3}.
\end{equation}
Without creep the residual stress would be
\begin{align}
\sigma_R^{\rm el}&=1.168(-0.200)+524.4(-7.092\times10^{-3})\nonumber\\
&=-0.234-3.719=-3.953\ {\rm GPa}.
\end{align}
Most of this compression was absent during growth.

Now include creep. The uniaxial rates at $T_{\rm ox}$ are $2\times10^{-8}$/s at 100 MPa for the oxide and $5\times10^{-8}$/s at 2 MPa for the metal, with $n=5$ and activation energies of 4.4 and 3.0 eV. Cooling at 1 K/min relaxes the stress by 0.599 GPa, so $\sigma_R=-3.354$ GPa. The elastic inference gives
\begin{equation}
\sigma_{\rm app}=\frac{-3.354+3.719}{1.168}=+0.313\ {\rm GPa}.
\end{equation}
The oxide grew in compression, yet the subtraction reports tension. The shift from the imposed value is $0.599/1.168=0.513$ GPa, as (\ref{eq:app}) requires. Fast reheating of this cooled state, calculated separately from the three-dimensional layer equations, also gives $+0.313$ GPa.

Of the 0.599 GPa, metal creep supplies 0.570 GPa and oxide creep 0.029 GPa. A creep-resistant oxide would therefore not justify the elastic subtraction here. Foil thickness matters strongly: at fixed oxide stress, oxide thickness and temperature, doubling $H$ halves $r$ and lowers the metal term in (\ref{eq:creep}) by $2^5=32$. For a very thick metal, $r\to0$, $B\to M_o$, and only the oxide term remains in this model.

\subsection*{Can a creep model undo the damage?}

In principle one could calculate $\Delta e$ and restore it. The difficulty is that cooling can erase the dependence on the starting stress. Let $u=\sigma/B=\Theta-e$ be the elastic misfit. Then
\begin{equation}
\dot u=\dot\Theta-f(Bu,T).
\end{equation}
Consider two coolings with the same temperature history and slightly different growth stresses. Their difference $\delta u$ has no thermal driving term, because $\dot\Theta$ is the same in both:
\begin{equation}
\frac{d\,\delta u}{dt}=-B\frac{\partial f}{\partial\sigma}\,\delta u .
\end{equation}
Integrating, with $\delta u=\delta\sigma_g/B_{\rm ox}$ at the start and $\delta\sigma_R=B_R\delta u$ at the end,
\begin{equation}
S\equiv\frac{d\sigma_R}{d\sigma_g}
=\frac{B_R}{B_{\rm ox}}
\exp\left[-\int B\frac{\partial f}{\partial\sigma}\,dt\right],
\label{eq:memory}
\end{equation}
where (\ref{eq:creep}) gives
\begin{equation}
\frac{\partial f}{\partial\sigma}=\frac12\left[
\frac{A_o}{s_o}+n\frac{A_m r^n|\sigma|^{n-1}}{s_m^n}\right]\ge0 .
\end{equation}
Creep can thus only reduce the sensitivity below $B_R/B_{\rm ox}$. The factor $n$ makes power-law creep especially effective at erasing differences between starting stresses.

The same foil, started from the same $\sigma_g=-0.200$ GPa, gives:

\begin{center}
\begin{tabular}{rrrr}
\hline
Rate (K/min) & $\sigma_R$ (GPa) & $\sigma_{\rm app}$ (GPa) & $S$\\
\hline
1 & $-3.354$ & $+0.313$ & 0.0027\\
10 & $-3.693$ & $+0.023$ & 0.180\\
100 & $-3.905$ & $-0.159$ & 0.873\\
1000 & $-3.948$ & $-0.195$ & 1.132\\
\hline
\end{tabular}
\end{center}

Changing $\sigma_g$ by $\pm2$ MPa in the full layer calculation, and taking the difference of the final stresses, reproduces these values of $S$.

At 1 K/min only 15\% of the elastic residual stress is lost, yet the memory of $\sigma_g$ has nearly vanished. These facts are compatible. Write $\dot u=\dot\Theta-(Bf/\sigma)\,u$. The misfit itself relaxes at the rate $Bf/\sigma$, whereas a difference between two starts decays at the rate $B\,\partial f/\partial\sigma$ of (\ref{eq:memory}), in which the metal term is $n$ times larger. Along this path the first rate integrates to 1.29 and the second to 6.06. Moreover, misfit present at the start is exposed to the whole of the first integral, while thermal misfit added later is exposed only to the part still to come. Counted this way, $-0.065$ of the $-0.234$ GPa growth part and $-3.289$ of the $-3.719$ GPa thermal part survive. The cold scale can carry a large stress that says little about its growth.

Starting stresses of $0$ and $-0.4$ GPa make this concrete. After cooling at 1 K/min their residual stresses differ by 3.2 MPa; at 1000 K/min they differ by 450 MPa. If the stress measurement has an uncertainty of, say, 20 MPa, the slow experiment cannot distinguish these two growth stresses, even with a perfect creep model.

The linear estimate $0.4S$ gives 1.1 MPa for the slow case, less than the actual 3.2 MPa, because $S$ depends on the starting stress. Two solutions of this first-order equation with the same temperature history cannot cross, so the one that starts more compressive stays so. Its $\partial f/\partial\sigma$ is larger, and its memory fades faster. Here $S$ is about 0.041 at $\sigma_g=0$ and 0.0002 at $-0.4$ GPa. It rises far more toward zero than it falls toward $-0.4$ GPa, so its average over the interval exceeds its midpoint value.

\subsection*{What to measure instead}

The most direct route is to measure the stress at $T_{\rm ox}$ before cooling. Diffraction then needs the hot elastic constants. If the lattice spacing is measured along one direction only, an accurate stress-free spacing at that temperature is needed too. If it is measured at several tilts from the surface normal, its change with tilt gives the in-plane stress, and an approximate stress-free spacing is enough, because the stress normal to the faces is zero. The growth conditions must also be maintained: in this model, if growth stops while the foil stays hot, the stress falls in magnitude from 0.200 to 0.151 GPa in one hour.

If only cold measurements are possible, prepare equivalent foils and cool them at several rates $q$. For sufficiently fast cooling, the stress follows nearly the elastic path $\sigma_{\rm el}(T)$, and
\begin{equation}
\Delta e\simeq\frac1q\int_{T_R}^{T_{\rm ox}}
f(\sigma_{\rm el}(T),T)\,dT .
\end{equation}
The error in $\sigma_{\rm app}$ then falls as $1/q$. Two rates differing by a factor of ten can be extrapolated by writing $\sigma_{\rm app}=\sigma_\infty+C/q$ and eliminating $C$:
\begin{equation}
\sigma_\infty=\frac{10\,\sigma_{\rm app}(10q)-\sigma_{\rm app}(q)}9 .
\end{equation}
From the rates 100 and 1000 K/min this gives $[10(-0.1954)+0.1586]/9=-0.199$ GPa, close to the imposed $-0.200$ GPa. From 1 and 10 K/min it gives $[10(0.0228)-0.3130]/9=-0.009$ GPa, which is useless. At those rates creep has changed the stress path too much for the $1/q$ law.

Agreement between fast rates supports neglecting creep, but it does not validate $\Theta_R$, which is common to all of them. Nor would it reveal yielding of the metal that does not depend on the cooling rate. A 5\% error in $\Theta_R$ shifts the inferred growth stress by 0.159 GPa, nearly the whole imposed value. The temperature dependence of expansion matters even more here. Using the room-temperature coefficients throughout gives a thermal stress of $-2.814$ GPa instead of $-3.719$ GPa. Even with no creep, the inferred growth stress would then be $(-3.953+2.814)/1.168=-0.975$ GPa.

\subsection*{How far the example applies to a real foil}

The elastic constants, expansion coefficients and thicknesses are rough typical values for alumina on FeCrAl, and a residual compression of a few GPa is of the right order for such scales. The creep rates are much less certain, since they depend on grain size and alloy strengthening. Yet they decide the sign of the inference here: with no creep the example returns $-0.200$ GPa, and with the chosen creep at 1 K/min it returns $+0.313$ GPa. A weaker alloy could move the result further. The assumed hot state is also demanding. Holding $\sigma_g$ steady needs a growth strain rate of $4.5\times10^{-8}$/s, or about 0.4\% per day, which should not be presumed for a long exposure.

Growth need not stop when cooling begins. If it starts at this balancing rate and slows with an activation energy of 3.0 eV, $\sigma_{\rm app}$ after cooling at 1 K/min changes only from 0.3130 to 0.3115 GPa. The cold metal stress is 34 MPa, well below a rough room-temperature yield stress of several hundred MPa. This does not exclude yielding while the metal is hot and weak: at 1000 K/min the metal carries 8 MPa at 1200 K and 16 MPa at 1000 K, and these values must be compared with the hot flow stress of the actual alloy. Transient creep, which may be faster than the steady laws used here, is not included.

Spalling is a more serious limit. The elastic energy density is half of stress times strain, summed over two directions, or $\sigma^2/M_o$. Per face this gives $h\sigma_R^2/M_o=21$ J/m$^2$ after cooling at 1 K/min. A straight delamination front leaves the strain along the front locked in and releases only the fraction $(1+\nu)/2$ of this energy, 13 J/m$^2$. Interface toughness can be of this rough size, so an intact bond must be verified. Cracking or buckling releases stress by a route absent from (\ref{eq:creep}). Faster cooling suppresses creep but leaves a larger compression, so the rate series is useful only while the scale stays attached and the foil temperature stays uniform.

For your foil, then, a tensile remainder is evidence of tensile growth only if the relaxation during cooling and the possible errors in the thermal term and in the measured stress, added together, are shown to be smaller than that remainder. Otherwise it may record what the metal did on the way down. The numerical output below gives the remaining inputs and intermediate values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Oxidation, room temperature: 1373, 300 K
Oxide per face, metal thickness: 1.0, 200 um
Thickness ratio r: 0.0100
Assumed growth stress: -0.200 GPa
Oxide E at room, oxidation T: 400.0, 346.4 GPa; nu 0.25
Oxide alpha at room, oxidation T: 6.00, 10.29 1e-6/K
Oxide creep: A 2.0e-08 1/s at 100 MPa, n 1, Q 4.4 eV
Metal E at room, oxidation T: 220.0, 112.7 GPa; nu 0.30
Metal alpha at room, oxidation T: 11.00, 18.51 1e-6/K
Metal creep: A 5.0e-08 1/s at 2 MPa, n 5, Q 3.0 eV
B at room, oxidation T: 524.43, 448.92 GPa
Stiffness factor B_R/B_ox: 1.1682
Thermal misfit Theta: -7.0920 1e-3
Growth part carried to room T: -0.2336 GPa
Elastic thermal part: -3.7193 GPa
Residual stress without creep: -3.9529 GPa
Cooling 1 K/min: residual -3.3537 GPa, apparent growth 0.3130 GPa
  relaxation: oxide 0.0293, metal 0.5699, total 0.5993 GPa
  memory factor: formula 2.731e-03, finite difference 2.731e-03
Cooling 10 K/min: residual -3.6927 GPa, apparent growth 0.0228 GPa
  relaxation: oxide 0.0034, metal 0.2568, total 0.2602 GPa
  memory factor: formula 1.799e-01, finite difference 1.799e-01
Cooling 100 K/min: residual -3.9046 GPa, apparent growth -0.1586 GPa
  relaxation: oxide 0.0004, metal 0.0480, total 0.0484 GPa
  memory factor: formula 8.731e-01, finite difference 8.731e-01
Cooling 1000 K/min: residual -3.9476 GPa, apparent growth -0.1954 GPa
  relaxation: oxide 0.0000, metal 0.0053, total 0.0054 GPa
  memory factor: formula 1.132e+00, finite difference 1.132e+00
Fast reheating after 1 K/min cooling: 0.3130 GPa
Growth 0.0 GPa, 1 K/min: residual -3.3507 GPa
Growth -0.4 GPa, 1 K/min: residual -3.3538 GPa
Growth 0.0 GPa, 1000 K/min: residual -3.7180 GPa
Growth -0.4 GPa, 1000 K/min: residual -4.1677 GPa
Residual spread, 1 K/min: 3.158 MPa
Residual spread, 1000 K/min: 449.8 MPa
Growth strain rate balancing creep: 4.500e-08 1/s
Stress after 1 h at T_ox without growth: -0.1514 GPa
Continued growth: Q 3.0 eV; 1 K/min residual -3.3554 GPa
  apparent growth stress then: 0.3115 GPa
Growth-stress error from 5% in Theta: 0.1592 GPa
Thermal part using room-T alphas only: -2.8136 GPa
Metal stress at room T, 1 K/min: 33.54 MPa
Stored oxide energy per face, 1 K/min: 21.09 J/m2
\end{verbatim}
